# Hyperbolic-band nanocrystal gap and its crossover between confinement laws: a program that tests the result

```python
"""
Result under test: gap of a spherical nanocrystal with hyperbolic bands,
  E(R) = sqrt(Eg^2 + 2 hbar^2 Eg (pi/R)^2 / m),
and local exponent of the confinement energy E-Eg: p = 1 + Eg/E.
Eg: bulk gap; m: band-edge mass of each carrier; R: radius; v: band velocity.
The dominant envelope of each carrier vanishes at R.
Energies are in eV, lengths in nm. Material inputs are rough PbS values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import spherical_jn

bulk_gap = 0.40
mass_ratio = 0.09
radius = 2.5
h2_over_m0 = const.hbar**2 / (const.m_e * const.e) * 1e18
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
hbar_v = np.sqrt(bulk_gap * h2_over_m0 / (2 * mass_ratio))
velocity = hbar_v * const.e * 1e-9 / const.hbar
half_gap = bulk_gap / 2
crossover = np.pi * np.sqrt(2 * h2_over_m0 / (mass_ratio * bulk_gap))


def gap(R, mass=mass_ratio):
    return np.sqrt(bulk_gap**2
                   + 2 * bulk_gap * h2_over_m0 * (np.pi / R)**2 / mass)


def exponent(R):
    return 1 + bulk_gap / gap(R)


def radial_state(R, delta, n=300, extra=0, wall=0.0):
    """Lowest positive level and small-component weight by diagonalization.

    Dominant component on integer nodes, small one on half-integer nodes.
    The half-gap is delta inside R and wall outside; hard end after extra nodes.
    """
    step, total = R / n, n + extra
    D = np.zeros((total, total - 1))
    for i in range(total):
        r_mid = (i + 0.5) * step
        if i > 0:
            D[i, i - 1] = 1 / step + 1 / (2 * r_mid)
        if i < total - 1:
            D[i, i] = -1 / step + 1 / (2 * r_mid)
    nodes = np.arange(1, total)
    mass_u = np.where(nodes < n, delta, wall).astype(float)
    mass_u[nodes == n] = (delta + wall) / 2
    mass_w = np.where(np.arange(total) < n, delta, wall)
    H = np.block([[np.diag(mass_u), hbar_v * D.T],
                  [hbar_v * D, -np.diag(mass_w)]])
    values, vectors = np.linalg.eigh(H)
    index = np.where(values > 1e-6)[0][0]
    return values[index], np.sum(vectors[total - 1:, index]**2)


# Bulk bands: isotropy, hyperbolic energy and band-edge mass.
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def bulk_levels(k_vector):
    coupling = hbar_v * np.einsum('i,ijk->jk', k_vector, pauli)
    one = half_gap * np.eye(2)
    return np.linalg.eigvalsh(np.block([[one, coupling], [coupling, -one]]))


for direction in ([1, 0, 0], [1, 2, -2], [0.3, -0.7, 0.4]):
    unit = np.array(direction) / np.linalg.norm(direction)
    levels = bulk_levels(unit * np.pi / radius)
    assert abs(levels[2] - levels[1] - gap(radius)) < 1e-11
    small_k = 1e-3
    rise = bulk_levels(unit * small_k)[-1] - half_gap
    assert abs(h2_over_m0 * small_k**2 / (2 * rise) / mass_ratio - 1) < 1e-5

# Confined level, exponent and mixing from the differential operator.
# Tolerances cover second-order grid errors.
worst_error = 0.0
for scaled_radius in (0.05, radius / crossover, 1.0, 20.0):
    R = scaled_radius * crossover
    level, weight = radial_state(R, half_gap)
    numerical = 2 * level - bulk_gap
    error = abs(numerical / (gap(R) - bulk_gap) - 1)
    worst_error = max(worst_error, error)
    assert error < 5e-4
    lower = 2 * radial_state(R * 0.99, half_gap)[0] - bulk_gap
    upper = 2 * radial_state(R * 1.01, half_gap)[0] - bulk_gap
    slope = -np.log(upper / lower) / np.log(1.01 / 0.99)
    assert abs(slope - exponent(R)) < 1e-3
    assert abs(slope - (2 - 2 * weight)) < 1e-3
    if scaled_radius == 20.0:
        parabola = h2_over_m0 * (np.pi / R)**2 / mass_ratio
        assert abs(numerical / parabola - 1) < 2e-3
    if scaled_radius == 0.05:
        assert abs(2 * level / (2 * np.pi * hbar_v / R) - 1) < 3e-3


# A wall common to electron and hole.
def wall_phase(R, delta, wall=np.inf):
    def mismatch(x):
        momentum_energy = hbar_v * x / R
        energy = np.hypot(delta, momentum_energy)
        inner = momentum_energy / (energy + delta)
        outer = 1.0
        if np.isfinite(wall):
            outer = ((np.sqrt(wall**2 - energy**2) + hbar_v / R)
                     / (energy + wall))
        return inner * spherical_jn(1, x) - outer * spherical_jn(0, x)
    return brentq(mismatch, 1e-6, np.pi)


def wall_gap(R, wall=np.inf):
    return 2 * np.hypot(half_gap, hbar_v * wall_phase(R, half_gap, wall) / R)


wall_height = 4.0
for delta in (0.0, half_gap):
    phase = wall_phase(radius, delta, wall_height)
    matched = np.hypot(delta, hbar_v * phase / radius)
    direct = radial_state(radius, delta, 200, 80, wall_height)[0]
    assert abs(direct / matched - 1) < 3e-3
massless_phase = wall_phase(radius, 0.0)
assert abs(wall_phase(radius, half_gap, 1e5)
           - wall_phase(radius, half_gap)) < 1e-4

# Direct attraction, with all charge placed in the dominant envelope:
# density integral checked by electrostatic field energy.
eps_in, eps_out = 17.0, 2.0


def density(x):
    return 2 * np.sin(np.pi * x)**2


def enclosed(x):
    return x - np.sin(2 * np.pi * x) / (2 * np.pi)


attraction = 2 * quad(lambda x: density(x) * enclosed(x) / x, 0, 1)[0]
field_energy = 1 + quad(lambda x: (enclosed(x) / x)**2, 0, 1)[0]
assert abs(attraction - field_energy) < 1e-8
coulomb_shift = -attraction * coulomb / (eps_in * radius)

# Surface polarization from boundary matching; monopoles cancel for the pair.
# Dominant envelope only: the small component is nonzero at R, and including it
# makes the sum over l grow logarithmically, without a converged value.
polarization = 0.0
for l in range(1, 81):
    matrix = np.array([[1.0, -1.0], [eps_in * l, eps_out * (l + 1)]])
    reflected = np.linalg.solve(matrix, [-1 / eps_in, l + 1.0])[0]
    closed = ((eps_in - eps_out) * (l + 1)
              / (eps_in * (eps_in * l + eps_out * (l + 1))))
    assert abs(reflected - closed) < 1e-12
    moment = quad(lambda x: density(x) * x**(2 * l), 0, 1)[0]
    polarization += reflected * moment
polarization_shift = polarization * coulomb / radius

# Quadratic remote-band terms of inverse mass 1/m0, at fixed band-edge mass and k.
# This tests the dispersion only. With these terms a hard wall makes both
# components vanish at R, so k moves away from pi/R and the confined gap differs.
k = np.pi / radius
remote_energy = h2_over_m0 * k**2
remote_gap = np.sqrt(gap(radius)**2 + remote_energy**2)
reduced_coupling = np.sqrt(bulk_gap * h2_over_m0 * k**2
                           * (1 / mass_ratio - 1) / 2)
diagonal = half_gap + remote_energy / 2
remote_levels = np.linalg.eigvalsh([[diagonal, reduced_coupling],
                                    [reduced_coupling, -diagonal]])
assert abs(np.ptp(remote_levels) - remote_gap) < 1e-11

# Anisotropy bounds and cooling at fixed velocity.
mass_t, mass_l = 0.08, 0.11
gap_slope, temp_hot, temp_cold = 5e-4, 300.0, 77.0
cold_bulk = bulk_gap - gap_slope * (temp_hot - temp_cold)
cold_gap = np.hypot(cold_bulk, 2 * hbar_v * k)

E = gap(radius)
parabolic_gap = bulk_gap + h2_over_m0 * k**2 / mass_ratio
wavelength = const.h * const.c / (E * const.e) * 1e9
print(f"Bulk gap, rough PbS input: {bulk_gap:.2f} eV")
print(f"Band-edge mass, rough PbS input: {mass_ratio:.2f} m0")
print(f"Example radius: {radius:.2f} nm")
print(f"hbar^2/m0: {h2_over_m0:.5f} eV nm^2")
print(f"hbar v: {hbar_v:.4f} eV nm")
print(f"Band velocity v: {velocity:.3e} m/s")
print(f"Wavevector pi/R: {k:.4f} 1/nm")
print(f"Crossover radius Rc: {crossover:.3f} nm")
print(f"Asymptotes meet at Rc/2: {crossover / 2:.3f} nm")
print(f"Exponent 3/2 at Rc/sqrt(3): {crossover / np.sqrt(3):.3f} nm")
print(f"Exponent at Rc: {exponent(crossover):.4f}")
print(f"Exponent at Rc/2: {exponent(crossover / 2):.4f}")
print(f"Hyperbolic gap: {E:.4f} eV")
print(f"Photon wavelength at that gap: {wavelength:.0f} nm")
print(f"Confinement energy: {E - bulk_gap:.4f} eV")
print(f"Parabolic-band gap: {parabolic_gap:.4f} eV")
print(f"Leading linear-band gap: {2 * hbar_v * k:.4f} eV")
print(f"Local exponent: {exponent(radius):.4f}")
print(f"Small-component weight: {(1 - bulk_gap / E) / 2:.4f}")
print(f"Largest grid error in confinement energy: {worst_error:.1e} (relative)")
print("Table: R (nm), gap (eV), parabolic gap (eV), linear gap (eV), exponent")
for R in (1.5, 2.5, 4.0, 6.0, 10.0, 20.0):
    para = bulk_gap + h2_over_m0 * (np.pi / R)**2 / mass_ratio
    linear = 2 * np.pi * hbar_v / R
    print(f"  {R:5.1f} {gap(R):8.4f} {para:8.4f} {linear:8.4f} {exponent(R):7.4f}")
print("Neglected effects at the example radius, each taken alone:")
print(f"Infinite-mass wall, kR: {wall_phase(radius, half_gap):.4f}")
print(f"Infinite-mass wall, kR at 20 nm: {wall_phase(20.0, half_gap):.4f}")
print(f"Infinite-mass wall, kR at zero bulk gap: {massless_phase:.4f}")
print(f"Infinite-mass wall, gap: {wall_gap(radius):.4f} eV")
print(f"Infinite-mass wall, shift: {wall_gap(radius) - E:+.4f} eV")
print(f"Finite wall half-gap, input: {wall_height:.1f} eV")
finite_shift = wall_gap(radius, wall_height) - wall_gap(radius)
print(f"Finite wall, shift from infinite wall: {finite_shift:+.4f} eV")
print(f"Relative permittivity inside, outside: {eps_in:.0f}, {eps_out:.0f}")
print(f"Direct-attraction coefficient, dominant envelope only: {attraction:.4f}")
print(f"Direct-attraction shift, dominant envelope only: {coulomb_shift:+.4f} eV")
print(f"Surface-polarization shift, dominant envelope only: {polarization_shift:+.4f} eV")
print(f"Transverse, longitudinal mass: {mass_t:.2f}, {mass_l:.2f} m0")
print(f"Gap with transverse mass only: {gap(radius, mass_t):.4f} eV")
print(f"Gap with longitudinal mass only: {gap(radius, mass_l):.4f} eV")
print(f"Remote-band energy hbar^2 k^2/m0: {remote_energy:.4f} eV")
print(f"Remote-band shift of the dispersion at fixed k, not of the confined gap: {remote_gap - E:+.4f} eV")
print(f"Bulk-gap temperature slope, input: {gap_slope * 1e3:.2f} meV/K")
print(f"Bulk gap at {temp_cold:.0f} K: {cold_bulk:.4f} eV")
print(f"Cooling shift from the bulk-gap change alone, at fixed velocity, {temp_hot:.0f} to {temp_cold:.0f} K: {cold_gap - E:+.4f} eV")
print("no test failed")
```

It prints:

```
Bulk gap, rough PbS input: 0.40 eV
Band-edge mass, rough PbS input: 0.09 m0
Example radius: 2.50 nm
hbar^2/m0: 0.07620 eV nm^2
hbar v: 0.4115 eV nm
Band velocity v: 6.252e+05 m/s
Wavevector pi/R: 1.2566 1/nm
Crossover radius Rc: 6.464 nm
Asymptotes meet at Rc/2: 3.232 nm
Exponent 3/2 at Rc/sqrt(3): 3.732 nm
Exponent at Rc: 1.7071
Exponent at Rc/2: 1.4472
Hyperbolic gap: 1.1089 eV
Photon wavelength at that gap: 1118 nm
Confinement energy: 0.7089 eV
Parabolic-band gap: 1.7370 eV
Leading linear-band gap: 1.0342 eV
Local exponent: 1.3607
Small-component weight: 0.3196
Largest grid error in confinement energy: 1.6e-05 (relative)
Table: R (nm), gap (eV), parabolic gap (eV), linear gap (eV), exponent
    1.5   1.7695   4.1139   1.7237  1.2261
    2.5   1.1089   1.7370   1.0342  1.3607
    4.0   0.7601   0.9223   0.6464  1.5262
    6.0   0.5880   0.6321   0.4309  1.6803
   10.0   0.4763   0.4836   0.2586  1.8398
   20.0   0.4204   0.4209   0.1293  1.9515
Neglected effects at the example radius, each taken alone:
Infinite-mass wall, kR: 2.4486
Infinite-mass wall, kR at 20 nm: 2.9849
Infinite-mass wall, kR at zero bulk gap: 2.0428
Infinite-mass wall, gap: 0.8999 eV
Infinite-mass wall, shift: -0.2090 eV
Finite wall half-gap, input: 4.0 eV
Finite wall, shift from infinite wall: -0.0133 eV
Relative permittivity inside, outside: 17, 2
Direct-attraction coefficient, dominant envelope only: 1.7861
Direct-attraction shift, dominant envelope only: -0.0605 eV
Surface-polarization shift, dominant envelope only: +0.0232 eV
Transverse, longitudinal mass: 0.08, 0.11 m0
Gap with transverse mass only: 1.1676 eV
Gap with longitudinal mass only: 1.0174 eV
Remote-band energy hbar^2 k^2/m0: 0.1203 eV
Remote-band shift of the dispersion at fixed k, not of the confined gap: +0.0065 eV
Bulk-gap temperature slope, input: 0.50 meV/K
Bulk gap at 77 K: 0.2885 eV
Cooling shift from the bulk-gap change alone, at fixed velocity, 300 to 77 K: -0.0352 eV
no test failed
```
